# Potential steps at Ge/GaAs(001) junctions with one mixed plane

**Setting.** A Ge crystal fills the left side of a (001) junction and GaAs the right side. The two share one diamond-type lattice without defects, with cubic lattice constant $a=0.565$ nm. Atomic planes lie at $z_n=nd$, with $d=a/4$, and each holds two atoms per area $a^2$. In GaAs the planes are alternately all Ga and all As.

Describe the junction as a Ge crystal in which some nuclear charges have been changed. Relative to Ge, an As nucleus carries $+e$ and a Ga nucleus $-e$, where $e>0$. The valence electrons respond to these added charges. Take the response as linear, with one dielectric constant $\varepsilon=13$ on both sides. One added proton per atom of a plane is the sheet charge

$$\sigma_0=\frac{2e}{a^2}.$$

The step $\Delta$ is the macroscopic mean of the electrostatic potential in GaAs minus that in Ge. The field deep in Ge is zero.

## Part (a)

**Question.** Plane 0 contains a fraction $f$ of As atoms, the rest being Ge. Plane 1 is Ga, plane 2 is As, and so on. Find the mean field in GaAs. Which $f$ allows a thick GaAs layer without a mean field, and what happens for $f=1$?

**Answer.** The added plane charges, in units of $\sigma_0$, are $f,-1,+1,-1,\dots$ By Gauss's law the field rises by $\sigma/(\varepsilon_0\varepsilon)$ across a sheet of charge $\sigma$. Starting from zero field in Ge, the fields in successive gaps between planes are

$$\frac{\sigma_0}{\varepsilon_0\varepsilon}\,\{\,f,\; f-1,\; f,\; f-1,\dots\}.$$

All gaps are equally wide, so the mean field is the average of two neighbouring values:

$$\bar E=\frac{\sigma_0}{\varepsilon_0\varepsilon}\,\frac{f+(f-1)}{2}=\frac{\sigma_0}{\varepsilon_0\varepsilon}\left(f-\tfrac12\right).$$

It vanishes for $f=\tfrac12$. If the first substituted plane contains a fraction $g$ of Ga instead, and is followed by As, all charges change sign, so $\bar E=-(\sigma_0/\varepsilon_0\varepsilon)(g-\tfrac12)$. Again one half is required.

For the abrupt junction, $f=1$, the mean field is $\sigma_0/(2\varepsilon_0\varepsilon)$. With $\sigma_0=100.4\ \mu\mathrm{C/cm^2}$ this is 43.6 MV/cm, or more than 4 V per nanometre. Such a field cannot persist through a thick layer: band edges at different depths would overlap, and charge would move until the field fell. The half-substituted plane removes the field at its source.

## Part (b)

**Question.** Treat the electrons as a uniform medium of dielectric constant $\varepsilon$. Find $\Delta$ for a half-Ge half-As plane and for a half-Ge half-Ga plane, and the difference between the two steps.

**Answer.** For half-As, set $f=\tfrac12$. The field is $+\sigma_0/(2\varepsilon_0\varepsilon)$ in the first gap, $-\sigma_0/(2\varepsilon_0\varepsilon)$ in the second, and so on. Since $\phi(z)=-\int E\,dz$, with $\phi=0$ in Ge, the potential at the planes is

$$\phi(z_0)=0,\qquad \phi(z_1)=-\frac{\sigma_0 d}{2\varepsilon_0\varepsilon},\qquad \phi(z_2)=0,\ \dots$$

Between planes it is linear. The mean of such a zigzag is midway between its extremes:

$$\Delta_{\rm As}=-\frac{\sigma_0 d}{4\varepsilon_0\varepsilon}.$$

For half-Ga the charges are $-\tfrac12,+1,-1,\dots$, every field is reversed, and

$$\Delta_{\rm Ga}=+\frac{\sigma_0 d}{4\varepsilon_0\varepsilon}.$$

Inserting $\sigma_0=2e/a^2$ and $d=a/4$, the difference is

$$\Delta_{\rm Ga}-\Delta_{\rm As}=\frac{\sigma_0 d}{2\varepsilon_0\varepsilon}
=\frac{1}{2\varepsilon_0\varepsilon}\,\frac{2e}{a^2}\,\frac a4
=\frac{e}{4\varepsilon_0\varepsilon a}.$$

Both junctions are free of a mean field, yet their steps differ. Gauss's law fixes the total charge of the transition region, while the step depends on where that charge sits.

## Part (c)

**Question.** The charges are only $a/4$ apart, a distance at which a crystal is not a uniform medium. Show that the result of (b) nevertheless holds in linear response for a homogeneous diamond-type reference crystal with fixed nuclear positions.

**Answer.** Put both junctions on the same GaAs lattice, with As on even planes. Their added charges on planes 0, 1, 2, ... are

- half-As: $+\tfrac12,\,-1,\,+1,\dots$
- half-Ga: $0,\,-\tfrac12,\,+1,\dots$

Half-As minus half-Ga leaves $+\tfrac12$ on plane 0 and $-\tfrac12$ on plane 1. It remains to find the step made by this pair of planes, with sheet charges $\pm s$, $s=\sigma_0/2$.

In linear response two sets of added charges obey reciprocity: $\int\rho_1\phi_2\,d^3r=\int\rho_2\phi_1\,d^3r$, where each $\phi$ includes the electronic response. Let $\rho_1$ be the pair of planes, of area $A$. Let $\rho_2$ be two distant sheets inside the crystal, with charge density $+S$ far to the left (L) and $-S$ far to the right (R). Then

$$\int\rho_2\phi_1\,d^3r=AS\,[\phi_1({\rm L})-\phi_1({\rm R})].$$

Between the distant sheets the macroscopic field is $E=S/(\varepsilon_0\varepsilon)$ along $z$. The microscopic potential there is

$$\phi_2(\mathbf r)=\text{constant}-Ez+\mathbf E\cdot\mathbf u(\mathbf r),$$

where $\mathbf u$ has the period of the crystal and zero mean. A rotation or reflection about an atomic site that leaves the crystal unchanged must turn $\mathbf u$ at that site into itself. The site has tetrahedral symmetry, and no nonzero vector is unchanged by all operations of the tetrahedral group. Hence $\mathbf u=0$ at every atomic site, on both sublattices, and

$$\int\rho_1\phi_2\,d^3r=As\,[\phi_2(0)-\phi_2(d)]=As\,Ed=\frac{As\,S\,d}{\varepsilon_0\varepsilon}.$$

Equating the two integrals and dividing by $AS$ gives

$$\phi_1({\rm R})-\phi_1({\rm L})=-\frac{s d}{\varepsilon_0\varepsilon}.$$

With $s=\sigma_0/2$, this is $\Delta_{\rm As}-\Delta_{\rm Ga}=-\sigma_0d/(2\varepsilon_0\varepsilon)$, as in (b). All atoms of one plane see the same $\phi_2$, so the lateral arrangement of the substituted atoms does not affect the mean step in this order.

The individual steps follow from symmetry. In the diamond lattice all (001) planes are equivalent, so the half-Ga junction is the half-As junction with all added charges reversed, apart from a symmetry operation of the lattice. A linear response then gives $\Delta_{\rm Ga}=-\Delta_{\rm As}$, and each is half the difference in size.

The same symmetry helps beyond linear order. For equal lateral patterns, second-order terms do not change when all charges are reversed. They shift both steps equally and cancel in the difference, whose first correction is of third order.

## Part (d)

**Question.** Evaluate the steps. How do the electron levels of GaAs move relative to those of Ge? Compare the result with a model in which the response is resolved atom by atom.

**Answer.** The plane spacing is $d=0.14125$ nm. Without screening the half-As step would be $-\sigma_0d/(4\varepsilon_0)=-4.003$ V. Dividing by 13,

$$\Delta_{\rm As}=-0.308\ \text{V},\qquad \Delta_{\rm Ga}=+0.308\ \text{V},$$

$$\Delta_{\rm Ga}-\Delta_{\rm As}=\frac{(1.0038\ \mathrm{C/m^2})(1.4125\times10^{-10}\ \mathrm m)}{2(8.854\times10^{-12}\ \mathrm{F/m})(13)}=0.616\ \text{V}.$$

The steps therefore differ by about 0.6 V.

An electron has charge $-e$, so its levels in GaAs shift by $-e\Delta$ relative to Ge: up by 0.31 eV for half-As and down by 0.31 eV for half-Ga. Define the valence-band offset as the Ge band edge minus the GaAs band edge. It is then larger by about 0.6 eV at the half-Ga junction. The offset itself also needs the band edges of the two bulk crystals relative to their mean potentials, and the second-order shift common to both junctions; this calculation supplies neither. That shift need not be small. In the atomic model below, with polarizabilities set for $\varepsilon=16$ in Ge and 11 in GaAs and averaged mixed planes, making As 20% more and Ga 20% less polarizable moves both steps by about $+0.29$ V but their difference by only 2 mV. The separate values $\mp0.31$ V hold in linear order only; the difference is the robust result.

For the atomic model, place a polarizable point dipole on every lattice site. With $8/a^3$ sites per volume, the Clausius–Mossotti relation fixes the polarizability volume $\alpha$:

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{4\pi}{3}\,\frac{8}{a^3}\,\alpha .$$

Each dipole responds to the field of all added charges and all other dipoles, and the resulting linear equations are solved together. The supercell is periodic, with 40 planes and a GaAs slab bounded by two equivalent junctions. Half-substituted planes carry half a charge on each site. Charges and dipoles are smeared into Gaussians of width $0.05a$, their action on themselves is removed, and the fields are summed in reciprocal space. The steps are read from site potentials deep in each material, averaged over Ga and As planes.

This gives $-0.3079$ V and $+0.3080$ V, with a difference of 0.6159 V. Lengthening the cell from 24 to 40 planes changed the difference by $-0.6$ mV. Widening the Gaussians to $0.06a$ in the 24-plane cell changed it by 0.3 mV. The factor $1/\varepsilon$ thus survives at atomic spacing in a model that contains no uniform medium.

The model has a limit. Above $\varepsilon\approx6.7$ a diamond lattice of point dipoles is unstable: dipoles perpendicular to a cubic axis, with period $a$ along it, would grow spontaneously. With half a charge on each site of a mixed plane, a twofold rotation axis along $z$ passes through every site, so the symmetric solution has no dipole components parallel to the planes. The values for $\varepsilon=13$ are therefore the symmetric solution of the linear equations, not a stable state of the model. At $\varepsilon=5$, below the instability, the steps also agree with the formula within 0.5%. The model tests the electrostatics; it does not calculate the electronic structure of Ge/GaAs.

## Part (e)

**Question.** Starting from the half-As junction, replace As by Ge on a fraction $x$ of the sites of plane 0, and Ga by Ge on a fraction $x$ of the sites of plane 1. In terms of nuclear charge, $x$ protons per atom move from plane 0 to plane 1. Find $\Delta(x)$ for $0\le x\le\tfrac12$ and interpret $x=\tfrac14$ and $x=\tfrac12$.

**Answer.** The charges become $\tfrac12-x,\,-1+x,\,+1,\dots$ Their sum over the first two planes is unchanged, so no mean field appears. The added charges are $-x$ on plane 0 and $+x$ on plane 1. By (c), with $s=-x\sigma_0$, they contribute $+x\sigma_0d/(\varepsilon_0\varepsilon)$. Hence

$$\Delta(x)=-\frac{\sigma_0d}{\varepsilon_0\varepsilon}\left(\frac14-x\right).$$

At $x=\tfrac14$, plane 0 is one quarter As and three quarters Ge, while plane 1 is three quarters Ga and one quarter Ge. The step is zero. At $x=\tfrac12$, plane 0 is pure Ge and plane 1 is half Ga: this is the half-Ga junction, and the formula returns $+\sigma_0d/(4\varepsilon_0\varepsilon)$, as it must.

Intermixing can produce the same charges without changing the number of atoms of each kind: if Ge atoms on a fraction $x$ of the sites of plane 0 change places with Ga atoms of plane 1, the mean plane charges are again $\tfrac12-x$ and $-1+x$. In linear response the step is then also $\Delta(x)$, although the compositions differ from those just described.

The dipole lattice gives $-0.185$ V at $x=0.10$ and zero to the printed 0.1 mV at $x=0.25$, in agreement with the formula. Each 0.01 proton per atom moved changes the step by 12.3 mV. The 0.6 V difference therefore belongs to junctions with one mixed plane. If both junctions rearrange into their two-plane forms with zero step, the difference disappears.

## Part (f)

**Question.** How far can 0.6 V be trusted for a real Ge/GaAs junction? Estimate the effects left out.

**Answer.** The lattice constant is close to that of both materials. Because the nuclei are held fixed, the relevant constants are those of the electronic response, roughly 11 for GaAs and 16 for Ge. The value $\varepsilon=13$ lies between them. With all else fixed, 11 and 16 give 0.73 V and 0.50 V. These two values do not bound the result. In the dipole lattice of (d), with polarizabilities set for 16 in Ge and 11 in GaAs, the difference is 0.61 V if the mixed plane has the mean polarizability, about 0.45 V if it has that of Ge, and 0.78 V if it has that of GaAs. A single $\varepsilon$ is thus an approximation that leaves the difference uncertain by 0.1 to 0.2 V either way.

The assumption most easily broken in a grown junction is the single mixed plane. By (e), intermixing can move the difference from 0.6 V to zero, so a measured offset cannot be compared with this result unless the composition of the planes is known.

For the assumed inputs stated in each case, the other effects have these sizes; the actual atomic displacements are not calculated here:

- **Composition.** If the mixed plane misses one half by 0.01, the unbalanced charge is $6.3\times10^{12}$ elementary charges per cm². By (a) the field, if it lies wholly in GaAs, is $0.01\,\sigma_0/(\varepsilon_0\varepsilon)=0.87$ MV/cm. This is about twice a rough breakdown field of 0.4 MV/cm, so in a thick layer other charges would have to compensate it.
- **Atomic displacement.** Let the As atoms of the mixed plane, with a rough effective charge of magnitude $2e$, move by 0.002 nm along $z$. They form half a plane, so the step changes by $2(\sigma_0/2)(0.002\ \mathrm{nm})/(11\,\varepsilon_0)=21$ mV, about 3% of the difference.
- **Free carriers.** At 300 K and $10^{17}$ cm⁻³, with the carriers treated as nondegenerate, the Debye length $\sqrt{\varepsilon\varepsilon_0k_BT/(e^2n)}$ is 13.6 nm, or 96 plane spacings. For electrons in GaAs (mass $0.067\,m_e$) this density is 0.23 of the effective density of states, and Fermi–Dirac statistics lengthen the value to 14.2 nm. Carriers bend the bands over that distance but hardly screen a step made within one spacing.
- **Alternating field.** In the uniform-medium picture the potential changes by 0.62 V between neighbouring GaAs planes and changes back in the next gap. The size 0.62 V belongs to that picture only: the macroscopic $\varepsilon$ does not screen a variation of period $a/2$, and in the dipole lattice of (d), where the dipoles vanish in bulk GaAs, the plane-averaged zigzag keeps its unscreened size of 8.0 V. Whatever its size, the zigzag is part of the periodic potential of the GaAs crystal. It has no mean slope, so it does not tilt the bands or make valence and conduction bands overlap across a thick layer. Comparing 0.62 V with a band gap would not be meaningful, since band edges are not defined within one plane spacing.

The nonlinear response has not been sized. Changing a nuclear charge by one unit is not a weak perturbation, and although second-order terms cancel in the difference, third-order terms remain. An electronic-structure calculation with relaxed atoms would be needed to determine them.
